# Child's law for the ion current through a high-voltage sheath: a program that tests the result

```python
"""Test of Child's law for a planar collisionless ion sheath:
    J = (4/9) eps0 sqrt(2 e/M) V**(3/2) / s**2.
J: ion current density magnitude; V: sheath voltage; s: thickness;
M: mass of a singly charged ion; U: potential drop from the sheath edge.
E0: ion entrance energy in eV; T: electron temperature in eV.
For the sheath with electrons, eta = U/T and distance is in Debye lengths.
SI units are used except for energies in eV.
"""
import numpy as np
from scipy.constants import e, epsilon_0, atomic_mass
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def child_current(voltage, thickness, mass):
    return (4 / 9 * epsilon_0 * np.sqrt(2 * e / mass)
            * voltage**1.5 / thickness**2)


def integrate_ions(current, thickness, mass, entrance_energy):
    """Integrate Poisson's equation and the ion travel time, no electrons."""
    def derivatives(x, state):
        drop = max(state[0], 0.0)
        speed = np.sqrt(2 * e * (drop + entrance_energy) / mass)
        return [state[1], current / (epsilon_0 * speed), 1 / speed]

    tolerance = 1e-6 * entrance_energy
    solution = solve_ivp(
        derivatives, (0, thickness), [0, 0, 0], method="DOP853",
        t_eval=[thickness / 2, thickness], rtol=1e-9,
        atol=[tolerance, tolerance / thickness, 1e-13])
    assert solution.success
    return solution.y


def current_by_shooting(voltage, thickness, mass, entrance_energy):
    """Find the current for which the computed wall potential is correct."""
    def mismatch(log_current):
        state = integrate_ions(10**log_current, thickness, mass,
                               entrance_energy)
        return state[0, -1] / voltage - 1
    return 10**brentq(mismatch, -3, 4, xtol=1e-11)


def energy_factor(voltage, entrance_energy):
    r = np.sqrt(entrance_energy / voltage)
    q = np.sqrt(1 + r**2)
    return (q - r) * (q + 2 * r)**2


# Model parameters and quantities fixed by the plasma
mass = 40 * atomic_mass
temperature = 3.0
edge_density = 1e16
voltage = 1000.0
bohm_speed = np.sqrt(e * temperature / mass)
bohm_current = e * edge_density * bohm_speed
debye = np.sqrt(epsilon_0 * temperature / (e * edge_density))
thickness = np.sqrt(2) / 3 * debye * (2 * voltage / temperature)**0.75

# Coefficient and exponents from shooting, with very slow entering ions
slow = 1e-5
numeric_current = current_by_shooting(voltage, thickness, mass, slow)
assert abs(numeric_current / child_current(voltage, thickness, mass) - 1) < 5e-4
assert abs(numeric_current / bohm_current - 1) < 5e-4
double_voltage = current_by_shooting(2 * voltage, thickness, mass, slow)
double_thickness = current_by_shooting(voltage, 2 * thickness, mass, slow)
four_mass = current_by_shooting(voltage, thickness, 4 * mass, slow)
power_voltage = np.log2(double_voltage / numeric_current)
power_thickness = np.log2(double_thickness / numeric_current)
power_mass = np.log2(four_mass / numeric_current) / 2
assert abs(power_voltage - 1.5) < 1e-3
assert abs(power_thickness + 2) < 1e-3
assert abs(power_mass + 0.5) < 1e-3

# Potential profile, wall field and transit time
state = integrate_ions(numeric_current, thickness, mass, slow)
wall_speed = np.sqrt(2 * e * voltage / mass)
wall_field = 4 * voltage / (3 * thickness)
transit_time = 3 * thickness / wall_speed
middle_drop = voltage * 0.5**(4 / 3)
assert abs(state[0, 0] / middle_drop - 1) < 2e-3
assert abs(state[1, -1] / wall_field - 1) < 2e-3
assert abs(state[2, -1] / transit_time - 1) < 2e-3

# Finite entrance energy, including a case far from the Child limit
for entrance_energy in (temperature / 2, 300.0):
    found = current_by_shooting(voltage, thickness, mass, entrance_energy)
    ratio = found / child_current(voltage, thickness, mass)
    assert abs(ratio / energy_factor(voltage, entrance_energy) - 1) < 1e-6
small_ratio = 1e-6
found = current_by_shooting(voltage, thickness, mass, small_ratio * voltage)
energy_slope = ((found / child_current(voltage, thickness, mass) - 1)
                / np.sqrt(small_ratio))
assert abs(energy_slope - 3) < 0.01

# Full sheath: Boltzmann electrons and ions entering at the Bohm speed.
# A tiny initial drop starts the solution without using its first integral.
targets = [1.0, 100.0, voltage / temperature, 1e4, 1e6]


def make_event(target):
    def event(position, state):
        return state[0] - target
    event.direction = 1
    event.terminal = target == targets[-1]
    return event


def full_sheath(position, state):
    eta = state[0]
    return [state[1], 1 / np.sqrt(1 + 2 * eta) - np.exp(-eta)]


solution = solve_ivp(full_sheath, (0, 1e5), [1e-3, 0], method="DOP853",
                     events=[make_event(value) for value in targets],
                     rtol=1e-10, atol=1e-13)
assert solution.success and all(len(times) == 1 for times in solution.t_events)
positions = np.array([times[0] for times in solution.t_events])
distances = positions - positions[0]

# The independently integrated slope tests the first integral.
for eta, event_state in zip(targets, solution.y_events):
    slope_squared = event_state[0, 1]**2 / 2
    predicted = np.sqrt(1 + 2 * eta) + np.exp(-eta) - 2
    assert abs(slope_squared / predicted - 1) < 1e-6


def high_voltage_distance(eta):
    w = np.sqrt(1 + 2 * eta)
    return np.sqrt(2) / 3 * np.sqrt(w - 2) * (w + 4)


predicted_step = high_voltage_distance(1e4) - high_voltage_distance(100.0)
assert abs((distances[3] - distances[1]) / predicted_step - 1) < 1e-6
child_distances = np.sqrt(2) / 3 * (2 * np.array(targets))**0.75
thickness_ratios = distances / child_distances
full_slope = (thickness_ratios[-1] - 1) * np.sqrt(2 * targets[-1])
assert abs(full_slope - 3) < 0.02
assert np.all(np.diff(thickness_ratios[1:]) < 0)
offset = distances[3] - high_voltage_distance(1e4)

# Electron importance at a drop of five electron temperatures
eta_check = 5.0
density_ratio = np.exp(-eta_check) * np.sqrt(1 + 2 * eta_check)
position_fraction = (eta_check * temperature / voltage)**0.75
energy_only = np.sqrt(energy_factor(voltage, temperature / 2))

print(f"Ion mass: {mass / atomic_mass:.0f} u")
print(f"Electron temperature: {temperature:.1f} eV")
print(f"Sheath-edge density: {edge_density:.2e} m^-3")
print(f"Sheath voltage: {voltage:.0f} V")
print(f"Voltage / electron temperature: {voltage / temperature:.2f}")
print(f"Bohm speed: {bohm_speed:.1f} m/s")
print(f"Ion current density: {bohm_current:.4f} A/m^2")
print(f"Ion current density: {bohm_current / 10:.4f} mA/cm^2")
print(f"Debye length: {debye * 1e3:.4f} mm")
print(f"Child thickness: {thickness * 1e3:.3f} mm")
print(f"Child thickness / Debye length: {thickness / debye:.2f}")
print(f"Thickness at doubled voltage, same current: "
      f"{thickness * 2**0.75 * 1e3:.3f} mm")
print(f"Wall field magnitude: {wall_field / 1e3:.2f} kV/m")
print(f"Wall ion speed: {wall_speed / 1e3:.3f} km/s")
print(f"Ion transit time: {transit_time * 1e6:.4f} microseconds")
print(f"Wall ion density: {bohm_current / (e * wall_speed):.3e} m^-3")
print(f"Potential drop at half thickness: {middle_drop:.1f} V")
print(f"Shooting entrance energy: {slow:.1e} eV")
print(f"Shooting current density: {numeric_current:.4f} A/m^2")
print(f"Shooting / Child current: {numeric_current / bohm_current:.6f}")
print(f"Fitted voltage exponent: {power_voltage:.5f}")
print(f"Fitted thickness exponent: {power_thickness:.5f}")
print(f"Fitted mass exponent: {power_mass:.5f}")
print(f"Bohm entrance energy: {temperature / 2:.2f} eV")
print(f"Current factor at fixed s, entrance energy only: "
      f"{energy_factor(voltage, temperature / 2):.4f}")
print(f"Thickness factor at fixed J, entrance energy only: {energy_only:.4f}")
print(f"Entrance-energy correction coefficient: {energy_slope:.4f}")
print(f"Full thickness from eta=1: {distances[2] * debye * 1e3:.3f} mm")
for eta, ratio in zip(targets[1:], thickness_ratios[1:]):
    print(f"Full / Child thickness at V/T={eta:.6g}: {ratio:.5f}")
print(f"Full J s^2/V^(3/2) / Child value at example: "
      f"{thickness_ratios[2]**2:.4f}")
print(f"Full thickness correction coefficient: {full_slope:.4f}")
print(f"Large-voltage distance constant: {offset:.5f} Debye lengths")
print(f"Electron / ion density at eta={eta_check:.0f}: {density_ratio:.4f}")
print(f"Child position x/s at eta={eta_check:.0f}: {position_fraction:.4f}")
print("checks complete")
```

Printed output:

```
Ion mass: 40 u
Electron temperature: 3.0 eV
Sheath-edge density: 1.00e+16 m^-3
Sheath voltage: 1000 V
Voltage / electron temperature: 333.33
Bohm speed: 2690.1 m/s
Ion current density: 4.3099 A/m^2
Ion current density: 0.4310 mA/cm^2
Debye length: 0.1288 mm
Child thickness: 7.964 mm
Child thickness / Debye length: 61.85
Thickness at doubled voltage, same current: 13.393 mm
Wall field magnitude: 167.43 kV/m
Wall ion speed: 69.457 km/s
Ion transit time: 0.3440 microseconds
Wall ion density: 3.873e+14 m^-3
Potential drop at half thickness: 396.9 V
Shooting entrance energy: 1.0e-05 eV
Shooting current density: 4.3112 A/m^2
Shooting / Child current: 1.000300
Fitted voltage exponent: 1.49987
Fitted thickness exponent: -2.00000
Fitted mass exponent: -0.50000
Bohm entrance energy: 1.50 eV
Current factor at fixed s, entrance energy only: 1.1184
Thickness factor at fixed J, entrance energy only: 1.0575
Entrance-energy correction coefficient: 3.0015
Full thickness from eta=1: 8.844 mm
Full / Child thickness at V/T=100: 1.19287
Full / Child thickness at V/T=333.333: 1.11052
Full / Child thickness at V/T=10000: 1.02103
Full / Child thickness at V/T=1e+06: 1.00212
Full J s^2/V^(3/2) / Child value at example: 1.2333
Full thickness correction coefficient: 2.9976
Large-voltage distance constant: 0.00377 Debye lengths
Electron / ion density at eta=5: 0.0223
Child position x/s at eta=5: 0.0429
checks complete
```
